# Strain Reversal of the Highest Valence Level in Wurtzite Crystals: verification in Python

```python
"""Strain reversal of the highest valence level in a wurtzite crystal.

Result under test, for strain exx = eyy without shear and Delta3 nonzero:
Gamma9 is the top valence level if and only if
    Delta2 > 0 and Delta2*(Delta1 + theta + Delta2) > Delta3**2,
    theta = D3*ezz + D4*(exx + eyy).
Delta1: crystal-field energy; Delta2, Delta3: spin-orbit energies parallel
and perpendicular to the c axis (z); D1..D6: Bir-Pikus potentials.
Internal units: eV and angstrom. Gamma9 has |Jz| = 3/2, Gamma7 has 1/2.
Example parameters are rough, round values in the regime of GaN on Si.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

rng = np.random.default_rng(7)
KB = const.k / const.e
HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e20  # hbar^2/2m0, eV A^2

# Orbital angular momentum in the real basis X, Y, Z; then spin.
levi = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a, b, c], levi[a, c, b] = 1, -1
Lx, Ly, Lz = -1j * levi
Lplus = (Lx + 1j * Ly) / np.sqrt(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)
I2, I3 = np.eye(2), np.eye(3)
Jz = np.kron(Lz, I2) + np.kron(I3, sz) / 2
Z_PROJ = np.kron(np.diag([0, 0, 1]), I2)


def orbital_term(coef, t):
    """Six-invariant coupling of X, Y, Z to a symmetric tensor t."""
    c1, c2, c3, c4, c5, c6 = coef
    tminus = t[0, 0] - t[1, 1] - 2j * t[0, 1]
    tzminus = t[0, 2] - 1j * t[1, 2]
    sym = (Lz @ Lplus + Lplus @ Lz) / 2
    mix = -c5 * Lplus @ Lplus * tminus - 2 * c6 * sym * tzminus
    return ((c1 * I3 + c3 * Lz @ Lz) * t[2, 2]
            + (c2 * I3 + c4 * Lz @ Lz) * (t[0, 0] + t[1, 1])
            + mix + mix.conj().T)


def hamiltonian(deltas, pots, strain):
    d1, d2, d3 = deltas
    return (np.kron(d1 * Lz @ Lz + orbital_term(pots, strain), I2)
            + d2 * np.kron(Lz, sz)
            + d3 * (np.kron(Lx, sx) + np.kron(Ly, sy)))


# --- Test: C6v averaging yields exactly the assumed invariants.
group = []
for n in range(6):
    co, si = np.cos(n * np.pi / 3), np.sin(n * np.pi / 3)
    rot = np.array([[co, -si, 0], [si, co, 0], [0, 0, 1]])
    group += [rot, rot @ np.diag([1, -1, 1])]
chi = np.array([(np.trace(r)**2 + np.trace(r @ r)) / 2 for r in group])
n_strain, n_crystal = np.mean(chi**2), np.mean(chi)
assert abs(n_strain - 6) < 1e-10 and abs(n_crystal - 2) < 1e-10
T = rng.normal(size=(3, 3, 3, 3))
T = T + T.transpose(1, 0, 2, 3)
T = T + T.transpose(0, 1, 3, 2)
T = sum(np.einsum('ia,jb,kc,ld,abcd->ijkl', r, r, r, r, T)
        for r in group) / 12
from_T = (T[2, 2, 2, 2], T[2, 2, 0, 0], T[0, 0, 2, 2] - T[2, 2, 2, 2],
          (T[0, 0, 0, 0] + T[0, 0, 1, 1]) / 2 - T[2, 2, 0, 0],
          (T[0, 0, 0, 0] - T[0, 0, 1, 1]) / 2,
          np.sqrt(2) * T[0, 2, 0, 2])
for _ in range(10):
    e = rng.normal(size=(3, 3))
    e = e + e.T
    assert np.allclose(np.einsum('ijkl,kl->ij', T, e),
                       orbital_term(from_T, e), atol=1e-10)
M = rng.normal(size=(3, 3))  # general coupling L_i sigma_j, axial vectors
M = sum(r @ M @ r.T for r in group) / 12  # determinant signs cancel
assert np.allclose(M, np.diag([M[0, 0], M[0, 0], M[2, 2]]), atol=1e-12)


def closed_levels(delta, d2, d3):
    """Gamma9, upper and lower Gamma7, measured from lambda."""
    half = (delta - d2) / 2
    root = np.sqrt(half**2 + 2 * d3**2)
    return delta + d2, half + root, half - root


def z_weight(delta, d2, d3):
    g = delta - d2
    return (1 - g / np.sqrt(g**2 + 8 * d3**2)) / 2


# --- Test: levels and ordering from full diagonalization, random cases.
n_draw, n9, n7, n_negative = 4000, 0, 0, 0
for _ in range(n_draw):
    dels = rng.uniform(-0.02, 0.02, 3)
    pots = rng.uniform(-8, 8, 6)
    exx, ezz = rng.uniform(-0.003, 0.003, 2)
    H = hamiltonian(dels, pots, np.diag([exx, exx, ezz]))
    vals, vecs = np.linalg.eigh(H)
    lam = pots[0] * ezz + 2 * pots[1] * exx
    delta = dels[0] + pots[2] * ezz + 2 * pots[3] * exx
    expected = np.repeat(np.array(closed_levels(delta, *dels[1:])) + lam, 2)
    assert np.allclose(vals, np.sort(expected), atol=1e-12)
    top = vecs[:, 4:]
    top_is_9 = np.trace(top.conj().T @ Jz @ Jz @ top).real / 2 > 1.25
    predicted = dels[1] > 0 and dels[1] * (delta + dels[1]) > dels[2]**2
    assert top_is_9 == predicted
    n_negative += dels[1] < 0
    n9 += top_is_9
    n7 += (not top_is_9) and dels[1] > 0
assert min(n9, n7, n_negative) > 100

# --- Example parameters (rough, round).
D1c, D2c, D3c = DELTAS = (0.010, 0.006, 0.005)
POTS = (-4.0, 4.0, 8.0, -4.0, -4.0, -5.5)
C11, C12, C13, C33 = 380.0, 140.0, 100.0, 400.0  # GPa
mismatch, T_grow, T_room, T_hot = 2e-6, 1300.0, 300.0, 425.0
eps_room = mismatch * (T_grow - T_room)
eps_hot = mismatch * (T_grow - T_hot)
ratio = -2 * C13 / C33
stiff = np.array([[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]])


def elastic_energy(e_in, e_out):
    v = np.array([e_in, e_in, e_out])
    return v @ stiff @ v / 2


# --- Test: free surface and biaxial modulus from the elastic energy.
relaxed = minimize_scalar(lambda x: elastic_energy(1.0, x))
assert abs(relaxed.x - ratio) < 1e-6
modulus = C11 + C12 - 2 * C13**2 / C33


def relaxed_energy(x):
    return minimize_scalar(lambda y: elastic_energy(x, y)).fun


stress_fd = (relaxed_energy(1.01) - relaxed_energy(0.99)) / 0.02 / 2
assert abs(stress_fd / modulus - 1) < 1e-6


def film(e, extra_zz=0.0, aniso=0.0):
    return np.diag([e + aniso / 2, e - aniso / 2, ratio * e + extra_zz])


jvals, jvecs = np.linalg.eigh(Jz)
V9 = jvecs[:, abs(jvals - 1.5) < 1e-9]
V7 = jvecs[:, abs(jvals - 0.5) < 1e-9]


def numeric_levels(e, extra_zz=0.0):
    """Levels by angular-momentum block, and Z weight of upper Gamma7."""
    H = hamiltonian(DELTAS, POTS, film(e, extra_zz))
    assert np.allclose(H @ Jz, Jz @ H, atol=1e-13)
    e9 = (V9.conj().T @ H @ V9)[0, 0].real
    e7, u = np.linalg.eigh(V7.conj().T @ H @ V7)
    state = V7 @ u[:, 1]
    return e9, e7[1], e7[0], (state.conj() @ Z_PROJ @ state).real


def numeric_gap(e, extra_zz=0.0):
    lev = numeric_levels(e, extra_zz)
    return lev[0] - lev[1]


# --- Test: critical strain, Z weight and slope at the crossing.
slope = 2 * (POTS[3] - POTS[2] * C13 / C33)
delta_crit = D3c**2 / D2c - D2c
eps_crit = (delta_crit - D1c) / slope
eps_root = brentq(numeric_gap, -0.01, 0.01, xtol=1e-14)
assert abs(eps_root - eps_crit) < 1e-10
w_crit = 2 * D2c**2 / (2 * D2c**2 + D3c**2)
assert abs(numeric_levels(eps_root)[3] - w_crit) < 1e-7
for e in (-0.002, 0.0, 0.0005, eps_room):
    assert abs(numeric_levels(e)[3]
               - z_weight(D1c + slope * e, D2c, D3c)) < 1e-10
h = 1e-6
gap_rate = (numeric_gap(eps_crit + h) - numeric_gap(eps_crit - h)) / (2 * h)
assert abs(gap_rate / (slope * w_crit) - 1) < 1e-5


# --- Unequal in-plane strain opens a splitting at the crossing.
def aniso_splitting(d):
    v = np.linalg.eigvalsh(hamiltonian(DELTAS, POTS,
                                       film(eps_crit, aniso=d)))
    return v[5] - v[3]


tiny, aniso = 1e-6, 2e-4
first_order = 2 * abs(POTS[4] * tiny) * np.sqrt(1 - w_crit)
assert abs(aniso_splitting(tiny) / first_order - 1) < 0.01

# --- Vertical device field: converse piezoelectric strain.
field, e33 = 1e8, 0.7  # V/m, C/m^2
piezo_zz = e33 * field / (C33 * 1e9)
eps_field = brentq(lambda x: numeric_gap(x, piezo_zz), -0.01, 0.01,
                   xtol=1e-14)
assert abs(eps_field - eps_crit + POTS[2] * piezo_zz / slope) < 1e-10


# --- Field broadening and exciton binding, checked on a grid.
def lowest_level(potential, length, mass):
    n = 4000
    step = length / (n + 1)
    x = step * np.arange(1, n + 1)
    t = HB / mass / step**2
    return eigh_tridiagonal(2 * t + potential(x), -t * np.ones(n - 1),
                            eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


A_PAR = (-7.0, -0.5, 6.5, -3.0, -3.0, -4.0)
m_el, kappa = 0.2, 10.0
m_hole = 1 / abs(A_PAR[0] + A_PAR[2])
mu = m_el * m_hole / (m_el + m_hole)
F = field * 1e-10  # V per angstrom
broadening = (HB / mu * F**2)**(1 / 3)
triangle = lowest_level(lambda x: F * x, 15 * broadening / F, mu)
assert abs(triangle / (-ai_zeros(1)[0][0] * broadening) - 1) < 1e-3
rydberg = const.value('Rydberg constant times hc in eV') * mu / kappa**2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10 / kappa
bound = lowest_level(lambda x: -coulomb / x, 600.0, mu)
assert abs(-bound / rydberg - 1) < 1e-3


# --- Thermal holes with coupled, anisotropic bands; k-linear terms omitted.
def thermal(deltas, a_par, e, temp, n=40, cut=16.0):
    """Effective density of states (cm^-3) and mean Z weight of holes."""
    kt = KB * temp
    kmax = np.sqrt(cut * kt / (0.5 * HB))
    x, wt = np.polynomial.legendre.leggauss(n)
    k, wt = (x + 1) * kmax / 2, wt * kmax / 2
    kr, kz = np.meshgrid(k, k, indexing='ij')
    weight = np.outer(wt * k, wt) / (2 * np.pi**2)
    H0 = hamiltonian(deltas, POTS, film(e))
    cross = np.zeros((3, 3))
    cross[0, 2] = cross[2, 0] = 1
    parts = [np.kron(orbital_term(a_par, t), I2) * HB
             for t in (np.diag([1, 0, 0]), np.diag([0, 0, 1]), cross)]
    H = (H0 + kr[..., None, None]**2 * parts[0]
         + kz[..., None, None]**2 * parts[1]
         + (kr * kz)[..., None, None] * parts[2])
    vals, vecs = np.linalg.eigh(H)
    occ = np.exp((vals - np.linalg.eigvalsh(H0)[-1]) / kt)
    zw = np.sum(abs(vecs[..., 4:, :])**2, axis=-2)
    total = np.sum(weight[..., None] * occ)
    return total * 1e24, np.sum(weight[..., None] * occ * zw) / total


iso = thermal((0, 0, 0), (-1, -1, 0, 0, 0, 0), 0.0, T_room)
iso_ref = 6e-6 * (const.m_e * const.k * T_room
                  / (2 * np.pi * const.hbar**2))**1.5
assert abs(iso[0] / iso_ref - 1) < 1e-5 and abs(iso[1] - 1 / 3) < 1e-6
T_cold = 4.0
holes = {}
for temp in (T_cold, T_room):
    for e in (0.0, eps_room):
        holes[temp, e] = thermal(DELTAS, A_PAR, e, temp)
        fine = thermal(DELTAS, A_PAR, e, temp, n=70, cut=22.0)
        assert np.allclose(holes[temp, e], fine, rtol=5e-3)
    assert holes[temp, eps_room][1] > holes[temp, 0.0][1]


def show(label, value, unit='', digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"Strain invariants under C6v: {n_strain:.0f}")
print(f"Random cases: {n_draw}; Gamma9 top: {n9}")
print(f"Delta2>0 with Gamma7 top: {n7}; Delta2<0: {n_negative}")
print("Delta1, Delta2, Delta3 (meV):", *[f"{1e3*x:.1f}" for x in DELTAS])
print("D1..D6 (eV):", *POTS)
print("C11, C12, C13, C33 (GPa):", C11, C12, C13, C33)
show("Thermal mismatch", mismatch * 1e6, "1e-6/K", 1)
print(f"Growth, room, hot temperature (K): {T_grow}, {T_room}, {T_hot}")
show("Ratio ezz/exx", ratio)
show("Slope s = theta/strain", slope, "eV")
show("Critical Delta1+theta", delta_crit * 1e3, "meV")
show("Critical strain, formula", eps_crit * 100, "%", 5)
show("Critical strain, root search", eps_root * 100, "%", 5)
show("Biaxial modulus", modulus, "GPa", 1)
show("Critical tensile stress", modulus * eps_crit, "GPa")
show("Z weight of upper Gamma7 at crossing", w_crit)
show("Rate of E9-E7+ at crossing", gap_rate, "eV")
for name, e in (("unstrained", 0.0), ("cooled", eps_room)):
    lev = numeric_levels(e)
    lam = POTS[0] * ratio * e + 2 * POTS[1] * e
    show(f"[{name}] strain", e * 100, "%")
    show("  lambda", lam * 1e3, "meV")
    show("  theta", slope * e * 1e3, "meV")
    print("  E9, E7+, E7- minus lambda (meV):",
          *[f"{1e3*(x-lam):.3f}" for x in lev[:3]])
    show("  E9-E7+", (lev[0] - lev[1]) * 1e3, "meV")
    show("  Z weight of upper Gamma7", lev[3])
show("Cooled stress", modulus * eps_room, "GPa")
show("Strain at hot operation", eps_hot * 100, "%")
show("E9-E7+ at hot-operation strain", numeric_gap(eps_hot) * 1e3, "meV")
show("In-plane strain difference", aniso * 100, "%")
show("  splitting at critical mean strain", aniso_splitting(aniso)*1e3, "meV")
show("Device field along +c", field * 1e-8, "MV/cm", 1)
show("  e33", e33, "C/m^2", 1)
show("  piezoelectric ezz", piezo_zz * 100, "%", 4)
show("  critical strain with piezoelectric ezz only", eps_field * 100, "%", 5)
print(f"Electron, hole, reduced mass (m0): {m_el}, {m_hole}, {mu:.4f}")
show("Free-pair field broadening energy", broadening * 1e3, "meV", 1)
f_equal = np.sqrt(mu / HB * abs(numeric_gap(eps_room))**3) * 100
show("Field where free-pair broadening = cooled |E9-E7+|", f_equal, "MV/cm", 4)
print(f"Permittivity {kappa}; exciton binding, hole mass along c in all directions: {rydberg*1e3:.1f} meV")
show("Critical strain, D3 and D4 20% smaller", eps_crit / 0.8 * 100, "%", 4)
show("|theta|/gap, cooled, gap 3.4 eV", abs(slope*eps_room)/3.4*100, "%", 2)
print("A1..A6 (hbar^2/2m0):", *A_PAR)
for temp in (T_cold, T_room):
    show(f"kT at {temp:.0f} K", KB * temp * 1e3, "meV")
    show("  mean hole Z weight, unstrained", holes[temp, 0.0][1])
    show("  mean hole Z weight, cooled strain", holes[temp, eps_room][1])
print(f"Valence density scale, 300 K, cooled: "
      f"{holes[T_room, eps_room][0]:.2e} cm^-3")
print("PASS")
```

It prints:

```
Strain invariants under C6v: 6
Random cases: 4000; Gamma9 top: 852
Delta2>0 with Gamma7 top: 1141; Delta2<0: 2007
Delta1, Delta2, Delta3 (meV): 10.0 6.0 5.0
D1..D6 (eV): -4.0 4.0 8.0 -4.0 -4.0 -5.5
C11, C12, C13, C33 (GPa): 380.0 140.0 100.0 400.0
Thermal mismatch: 2.0 1e-6/K
Growth, room, hot temperature (K): 1300.0, 300.0, 425.0
Ratio ezz/exx: -0.500
Slope s = theta/strain: -12.000 eV
Critical Delta1+theta: -1.833 meV
Critical strain, formula: 0.09861 %
Critical strain, root search: 0.09861 %
Biaxial modulus: 470.0 GPa
Critical tensile stress: 0.463 GPa
Z weight of upper Gamma7 at crossing: 0.742
Rate of E9-E7+ at crossing: -8.907 eV
[unstrained] strain: 0.000 %
  lambda: 0.000 meV
  theta: -0.000 meV
  E9, E7+, E7- minus lambda (meV): 16.000 9.348 -5.348
  E9-E7+: 6.652 meV
  Z weight of upper Gamma7: 0.364
[cooled] strain: 0.200 %
  lambda: 20.000 meV
  theta: -24.000 meV
  E9, E7+, E7- minus lambda (meV): -8.000 2.247 -22.247
  E9-E7+: -10.247 meV
  Z weight of upper Gamma7: 0.908
Cooled stress: 0.940 GPa
Strain at hot operation: 0.175 %
E9-E7+ at hot-operation strain: -7.557 meV
In-plane strain difference: 0.020 %
  splitting at critical mean strain: 0.812 meV
Device field along +c: 1.0 MV/cm
  e33: 0.7 C/m^2
  piezoelectric ezz: 0.0175 %
  critical strain with piezoelectric ezz only: 0.11028 %
Electron, hole, reduced mass (m0): 0.2, 2.0, 0.1818
Free-pair field broadening energy: 128.0 meV
Field where free-pair broadening = cooled |E9-E7+|: 0.0227 MV/cm
Permittivity 10.0; exciton binding, hole mass along c in all directions: 24.7 meV
Critical strain, D3 and D4 20% smaller: 0.1233 %
|theta|/gap, cooled, gap 3.4 eV: 0.71 %
A1..A6 (hbar^2/2m0): -7.0 -0.5 6.5 -3.0 -3.0 -4.0
kT at 4 K: 0.345 meV
  mean hole Z weight, unstrained: 0.003
  mean hole Z weight, cooled strain: 0.911
kT at 300 K: 25.852 meV
  mean hole Z weight, unstrained: 0.226
  mean hole Z weight, cooled strain: 0.388
Valence density scale, 300 K, cooled: 8.01e+19 cm^-3
PASS
```
